# How a transducer thickness error enters a thermoreflectance conductivity fit: a numerical check

```python
"""Thickness error in thermoreflectance analysis.

Result under test: for a lumped film on a one-dimensional half-space with known
substrate heat capacity, a fit to phase or normalised decay with thickness s*h
returns conductivity s**2 * k.  With interface conductance G held at its correct
value the logarithmic slope is 2/(1+r), r = k*Cs/(G*Ct*h), to leading order in 1/G.

Symbols (SI units): h film thickness, Ct film heat capacity per volume,
kt film conductivity, k substrate conductivity, Cs substrate heat capacity per
volume, G interface conductance, w beam radius at 1/e^2 intensity (pump = probe).
Lag = argument of surface flux divided by surface temperature.
Material values are rough, typical of an aluminium film on silica glass.
"""
import numpy as np
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import least_squares
from scipy.special import erfcx

h, Ct, kt = 80e-9, 2.4e6, 150.0
k, Cs, G = 1.4, 1.6e6, 1.0e8
w = 50e-6
s = 1.05
freq = np.geomspace(1e6, 20e6, 13)
omega = 2 * np.pi * freq


def lumped_admittance(k_, h_, G_=np.inf, Cs_=Cs, om=omega):
    substrate = np.sqrt(1j * om * k_ * Cs_)
    return 1j * om * Ct * h_ + 1 / (1 / G_ + 1 / substrate)


def lumped_lag(k_, h_, G_=np.inf, Cs_=Cs):
    return np.angle(lumped_admittance(k_, h_, G_, Cs_))


def finite_volume(k_, h_, G_=np.inf):
    """Capacities and tridiagonal conductances: film node plus graded cells."""
    dz = 1e-9 * 1.01 ** np.arange(600)
    link = np.empty(dz.size)
    link[0] = 1 / (1 / G_ + dz[0] / (2 * k_))
    link[1:] = 2 * k_ / (dz[:-1] + dz[1:])
    capacity = np.concatenate(([Ct * h_], Cs * dz))
    diagonal = np.zeros(capacity.size)
    diagonal[:-1] += link
    diagonal[1:] += link
    return capacity, diagonal, link


def numerical_admittance(k_, h_, G_=np.inf):
    capacity, diagonal, link = finite_volume(k_, h_, G_)
    source = np.zeros(capacity.size, complex)
    source[0] = 1.0
    result = []
    for om in omega:
        band = np.zeros((3, capacity.size), complex)
        band[0, 1:] = -link
        band[1] = diagonal + 1j * om * capacity
        band[2, :-1] = -link
        result.append(1 / solve_banded((1, 1), band, source)[0])
    return np.array(result)


def numerical_decay(times):
    """Film temperature after a unit sudden rise, from thermal eigenmodes."""
    capacity, diagonal, link = finite_volume(k, h)
    root = np.sqrt(capacity)
    rates, modes = eigh_tridiagonal(diagonal / capacity,
                                    -link / (root[:-1] * root[1:]))
    return np.exp(-np.outer(times, rates)) @ modes[0] ** 2


def fit_k(model, data):
    """Least-squares conductivity; model maps conductivity to predicted data."""
    fit = least_squares(lambda p: model(k * p[0]) - data, [1.02], method="lm",
                        ftol=1e-15, xtol=1e-15, gtol=1e-15)
    return k * fit.x[0]


def layer_admittance(k_, h_, om, q):
    """Film with internal diffusion, interface and substrate at wavenumber q."""
    substrate = k_ * np.sqrt(q**2 + 1j * om * Cs / k_)
    below = 1 / (1 / G + 1 / substrate)
    decay = np.sqrt(q**2 + 1j * om * Ct / kt)
    film, th = kt * decay, np.tanh(decay * h_)
    return film * (below + film * th) / (film + below * th)


nodes, node_weights = np.polynomial.legendre.leggauss(160)
nodes, node_weights = (nodes + 1) / 2, node_weights / 2


def beam_signal(k_, h_, om, w_):
    """Probe-averaged temperature per unit absorbed power, Gaussian beams."""
    qmax = 8 / w_
    q = qmax * nodes**3
    dq = 3 * qmax * nodes**2 * node_weights
    weight = dq * q * np.exp(-(q * w_) ** 2 / 4) / (2 * np.pi)
    om = np.atleast_1d(om)[:, None]
    return (weight / layer_admittance(k_, h_, om, q[None, :])).sum(axis=1)


def beam_lag(k_, h_, om, w_):
    return -np.angle(beam_signal(k_, h_, om, w_))


def percent(k_fit):
    return 100 * (k_fit / k - 1)


# Analytic admittance against the discretised heat equation
Y_num = numerical_admittance(k, h)
Y_num_G = numerical_admittance(k, h, G)
lag_data, lag_data_G = np.angle(Y_num), np.angle(Y_num_G)
err_ideal = np.max(np.abs(lag_data - lumped_lag(k, h)))
err_G = np.max(np.abs(lag_data_G - lumped_lag(k, h, G)))
assert max(err_ideal, err_G) < 2e-4
assert np.max(np.abs(Y_num / lumped_admittance(k, h) - 1)) < 5e-4

# Fits of numerical phase data with a wrong thickness or other wrong input
k_right = fit_k(lambda x: lumped_lag(x, h), lag_data)
k_plus = fit_k(lambda x: lumped_lag(x, s * h), lag_data)
k_minus = fit_k(lambda x: lumped_lag(x, 0.95 * h), lag_data)
k_knownD = fit_k(lambda x: lumped_lag(x, s * h, Cs_=x * Cs / k), lag_data)
k_wrongCs = fit_k(lambda x: lumped_lag(x, h, Cs_=s * Cs), lag_data)
for value, expected in ((k_right, 1), (k_plus, s**2), (k_minus, 0.95**2),
                        (k_knownD, s), (k_wrongCs, 1 / s)):
    assert abs(value / k - expected) < 3e-3  # limited by the spatial grid

# Normalised decay after a pulse
times = np.geomspace(1e-9, 500e-9, 25)
decay_data = numerical_decay(times)


def decay_formula(k_, h_):
    return erfcx(np.sqrt(k_ * Cs * times) / (Ct * h_))


decay_error = np.max(np.abs(decay_data - decay_formula(k, h)))
assert decay_error < 1e-3


def normalised(curve):
    return curve / curve[0]


k_decay = fit_k(lambda x: normalised(decay_formula(x, s * h)),
                normalised(decay_data))
assert abs(k_decay / k - s**2) < 5e-3

# Scaled parameter set: same lag, different absolute amplitude
Y_scaled = numerical_admittance(s**2 * k, s * h, s * G)
lag_change = np.max(np.abs(np.angle(Y_scaled) - lag_data_G))
amplitude_ratio = np.abs(Y_num_G / Y_scaled)
assert lag_change < 2e-4
assert np.max(np.abs(amplitude_ratio - 1 / s)) < 5e-4

# Interface conductance held at its correct value
k_fixedG = fit_k(lambda x: lumped_lag(x, s * h, G), lag_data_G)


def slope_fixed_G(G_):
    d = 1e-3
    data = lumped_lag(k, h, G_)
    up = fit_k(lambda x: lumped_lag(x, h * (1 + d), G_), data)
    down = fit_k(lambda x: lumped_lag(x, h * (1 - d), G_), data)
    return np.log(up / down) / np.log((1 + d) / (1 - d))


r = k * Cs / (G * Ct * h)
slope_G = slope_fixed_G(G)
G_large = 100 * G
r_large = k * Cs / (G_large * Ct * h)
slope_large = slope_fixed_G(G_large)
deficit_ratio = (2 - slope_large) / (2 - 2 / (1 + r_large))
assert abs(deficit_ratio - 1) < 0.05  # next order in 1/G remains


# How alike the effects of k and G on the lag are
def sensitivities(G_):
    step = 1e-4
    to_k = (lumped_lag(k * (1 + step), h, G_)
            - lumped_lag(k * (1 - step), h, G_)) / (2 * step)
    to_G = (lumped_lag(k, h, G_ * (1 + step))
            - lumped_lag(k, h, G_ * (1 - step))) / (2 * step)
    overlap = abs(to_k @ to_G) / np.linalg.norm(to_k) / np.linalg.norm(to_G)
    return to_k, to_G, overlap


overlap_G = sensitivities(G)[2]
sens_k, sens_G, overlap_large = sensitivities(G_large)
ratio_error = np.max(np.abs(sens_G / sens_k / (-2 * r_large) - 1))
assert ratio_error < 0.05  # next order in 1/G remains
assert overlap_large > 0.999
admittance_ratio = np.sqrt(omega[-1] * k * Cs) / G

# Multilayer model with beams: wide spot, then a nearly steady tight spot
wide_data = beam_lag(k, h, omega, w)
k_wide = fit_k(lambda x: beam_lag(x, s * h, omega, w), wide_data)
assert abs(percent(k_wide) - percent(k_fixedG)) < 1.0
w_tight = 2e-6
omega_low = 2 * np.pi * np.geomspace(10.0, 100.0, 13)
tight_data = beam_lag(k, h, omega_low, w_tight)
k_tight = fit_k(lambda x: beam_lag(x, s * h, omega_low, w_tight), tight_data)
assert percent(k_tight) < 9.0

# Sizes of neglected effects, as bias of a lumped fit with correct thickness and G
film_data = np.angle(layer_admittance(k, h, omega, 0.0))
bias_film = percent(fit_k(lambda x: lumped_lag(x, h, G), film_data))
bias_all = percent(fit_k(lambda x: lumped_lag(x, h, G), wide_data))
power = 0.5e-3
rise = power * beam_signal(k, h, 0.0, w)[0].real
rise_bare = power / (2 * np.sqrt(np.pi) * k * w)
assert 0 < rise < rise_bare
kC_coefficient = 0.25  # rough percent change of k*Cs per kelvin
depth = np.sqrt(2 * k / (Cs * omega[0]))
surface_loss = 10.0  # rough air and radiation loss, W/(m^2 K)
loss_ratio = surface_loss / abs(lumped_admittance(k, h)[0])

b = np.sqrt(k * Cs) / (Ct * h)
print(f"true / assumed film thickness: {h*1e9:.1f} / {s*h*1e9:.1f} nm")
print(f"film heat capacity Ct: {Ct/1e6:.2f} MJ/(m^3 K)")
print(f"film conductivity kt: {kt:.0f} W/(m K)")
print(f"substrate heat capacity Cs: {Cs/1e6:.2f} MJ/(m^3 K)")
print(f"true substrate conductivity k: {k:.3f} W/(m K)")
print(f"interface conductance G: {G/1e6:.0f} MW/(m^2 K)")
print(f"modulation range: {freq[0]/1e6:.0f} to {freq[-1]/1e6:.0f} MHz")
print(f"film areal heat capacity Ct*h: {Ct*h:.4f} J/(m^2 K)")
print(f"substrate effusivity e: {np.sqrt(k*Cs):.1f} W s^0.5/(m^2 K)")
print(f"rate parameter b = e/(Ct*h): {b:.1f} s^-0.5")
print(f"crossover frequency b^2/(2 pi): {b**2/(2*np.pi)/1e6:.2f} MHz")
print(f"lag at lowest / highest frequency, no interface resistance: "
      f"{np.degrees(lag_data[0]):.2f} / {np.degrees(lag_data[-1]):.2f} deg")
print(f"largest lag error, formula vs heat equation: {err_ideal:.1e} rad")
print(f"same with finite G: {err_G:.1e} rad")
print("-- phase fits, no interface resistance --")
print(f"k, correct thickness: {k_right:.4f} W/(m K)")
print(f"k, thickness +5%: {k_plus:.4f} W/(m K), shift {percent(k_plus):+.2f} %")
print(f"k, thickness -5%: {k_minus:.4f} W/(m K), shift {percent(k_minus):+.2f} %")
print(f"effusivity shift, thickness +5%: {100*(np.sqrt(k_plus/k)-1):+.2f} %")
print(f"k shift, thickness +5%, diffusivity known: {percent(k_knownD):+.2f} %")
print(f"k shift, correct thickness, Cs +5%: {percent(k_wrongCs):+.2f} %")
print("-- pulse decay, 1 to 500 ns --")
print(f"largest decay error, formula vs eigenmodes: {decay_error:.1e}")
print(f"k shift from normalised decay, thickness +5%: {percent(k_decay):+.2f} %")
print("-- finite interface conductance --")
print(f"lag change for scaled set (s h, s^2 k, s G): {lag_change:.1e} rad")
print(f"amplitude ratio scaled/true: {amplitude_ratio.mean():.4f}")
print(f"r = e^2/(G Ct h): {r:.4f}")
print(f"|Ys|/G at highest frequency: {admittance_ratio:.3f}")
print(f"k shift, thickness +5%, G held correct: {percent(k_fixedG):+.2f} %")
print(f"slope dlnk/dlnh, G held: fit {slope_G:.3f}, leading order {2/(1+r):.3f}")
print(f"same at G = {G_large/1e6:.0f} MW/(m^2 K): fit {slope_large:.5f}, "
      f"leading order {2/(1+r_large):.5f}")
print(f"overlap of k and G sensitivities (1 = inseparable): {overlap_G:.4f}")
print(f"same at G = {G_large/1e6:.0f} MW/(m^2 K): {overlap_large:.6f}")
print(f"largest deviation there from ratio -2r: {100*ratio_error:.2f} %")
print("-- multilayer model with beams, G held correct, thickness +5% --")
print(f"k shift, {w*1e6:.0f} um radius, 1-20 MHz: {percent(k_wide):+.2f} %")
print(f"k shift, {w_tight*1e6:.0f} um radius, 10-100 Hz: {percent(k_tight):+.2f} %")
print("-- neglected effects, correct thickness, G held correct --")
print(f"k bias of lumped fit, diffusion inside film: {bias_film:+.2f} %")
print(f"k bias of lumped fit, with radial spreading too: {bias_all:+.2f} %")
print(f"steady heating at {power*1e3:.1f} mW absorbed: {rise:.2f} K")
print(f"k bias from heating, film Ct unchanged, at rough {kC_coefficient} %/K: "
      f"{kC_coefficient*rise:.2f} %")
print(f"deepest thermal penetration (1 MHz): {depth*1e6:.3f} um")
print(f"surface loss / admittance at 1 MHz, loss {surface_loss:.0f} W/(m^2 K): "
      f"{loss_ratio:.1e}")
print("finished without a failed check")
```

Printed output:

```
true / assumed film thickness: 80.0 / 84.0 nm
film heat capacity Ct: 2.40 MJ/(m^3 K)
film conductivity kt: 150 W/(m K)
substrate heat capacity Cs: 1.60 MJ/(m^3 K)
true substrate conductivity k: 1.400 W/(m K)
interface conductance G: 100 MW/(m^2 K)
modulation range: 1 to 20 MHz
film areal heat capacity Ct*h: 0.1920 J/(m^2 K)
substrate effusivity e: 1496.7 W s^0.5/(m^2 K)
rate parameter b = e/(Ct*h): 7795.1 s^-0.5
crossover frequency b^2/(2 pi): 9.67 MHz
lag at lowest / highest frequency, no interface resistance: 55.50 / 71.76 deg
largest lag error, formula vs heat equation: 7.8e-06 rad
same with finite G: 4.5e-06 rad
-- phase fits, no interface resistance --
k, correct thickness: 1.4001 W/(m K)
k, thickness +5%: 1.5436 W/(m K), shift +10.25 %
k, thickness -5%: 1.2636 W/(m K), shift -9.75 %
effusivity shift, thickness +5%: +5.00 %
k shift, thickness +5%, diffusivity known: +5.00 %
k shift, correct thickness, Cs +5%: -4.76 %
-- pulse decay, 1 to 500 ns --
largest decay error, formula vs eigenmodes: 1.5e-05
k shift from normalised decay, thickness +5%: +10.26 %
-- finite interface conductance --
lag change for scaled set (s h, s^2 k, s G): 5.2e-07 rad
amplitude ratio scaled/true: 0.9524
r = e^2/(G Ct h): 0.1167
|Ys|/G at highest frequency: 0.168
k shift, thickness +5%, G held correct: +9.51 %
slope dlnk/dlnh, G held: fit 1.862, leading order 1.791
same at G = 10000 MW/(m^2 K): fit 1.99768, leading order 1.99767
overlap of k and G sensitivities (1 = inseparable): 0.9675
same at G = 10000 MW/(m^2 K): 0.999997
largest deviation there from ratio -2r: 1.07 %
-- multilayer model with beams, G held correct, thickness +5% --
k shift, 50 um radius, 1-20 MHz: +9.15 %
k shift, 2 um radius, 10-100 Hz: +2.30 %
-- neglected effects, correct thickness, G held correct --
k bias of lumped fit, diffusion inside film: +3.43 %
k bias of lumped fit, with radial spreading too: +4.89 %
steady heating at 0.5 mW absorbed: 1.71 K
k bias from heating, film Ct unchanged, at rough 0.25 %/K: 0.43 %
deepest thermal penetration (1 MHz): 0.528 um
surface loss / admittance at 1 MHz, loss 10 W/(m^2 K): 2.1e-06
finished without a failed check
```
